\section*{Pressure dependence of the monoclinic–tetragonal transition in hafnia}

\section{Problem}

On heating at low pressure, bulk hafnia (HfO$_2$) transforms from a monoclinic to a tetragonal crystal. Take as round exercise values, not measured ones, that at the transition one formula unit of the tetragonal phase occupies $1.3\ \text{\AA}^3$ less volume than one of the monoclinic phase, and its entropy is higher by one Boltzmann constant $k_B$.

(a) Show that, with these data, hydrostatic pressure lowers the equilibrium transition temperature by about 94 K per gigapascal.

(b) Explain the sign without the formula, and find the latent heat if the transition lies at 2000 K at zero pressure.

(c) How much must the vibrations soften to supply an entropy of one $k_B$?

(d) May the result be used to predict which phase is stable in a thin film annealed at 800 K?

Throughout, $\Delta X=X_t-X_m$ is the tetragonal value minus the monoclinic value, per formula unit and at the same pressure $P$ and temperature $T$. Thus $\Delta V=-1.3\ \text{\AA}^3$ and $\Delta S=+k_B$. Composition is fixed, and the crystals are large enough for surface energy to be neglected.

\section{Hints}

\begin{enumerate}
\item At given $P$ and $T$, the stable phase has the lower Gibbs energy $G$. What holds for $\Delta G$ where the two phases coexist?
\item Find the derivatives of $G$ with respect to $P$ and $T$. The volume also responds to both, but $G$ is a minimum with respect to volume.
\item Move a small distance along the coexistence line. The pressure and temperature contributions to the change of $\Delta G$ must cancel.
\item One gigapascal times one cubic angstrom is an energy. Divide it by $k_B$ to obtain a temperature.
\item For part (c), expand the entropy of a harmonic oscillator for $k_BT$ much larger than its quantum of energy. A formula unit has three atoms, hence nine modes.
\item For part (d), ask how far the line must be continued, and what else in a film contributes energies comparable with $P\Delta V$.
\end{enumerate}

\section{Solution}

\subsection{(a) The slope}

Let $F(V,T)$ be the Helmholtz energy of one phase. At imposed pressure its volume minimizes $F+PV$:
\begin{equation}
G(P,T)=\min_V\,[F(V,T)+PV],\qquad
\frac{\partial F}{\partial V}+P=0 .
\end{equation}
The second relation fixes the equilibrium volume $V(P,T)$. Differentiating $G$ at constant $T$ gives
\begin{equation}
\frac{\partial G}{\partial P}
=V+\left(\frac{\partial F}{\partial V}+P\right)\frac{\partial V}{\partial P}=V ,
\end{equation}
because the bracket vanishes. At constant $P$, the same cancellation leaves the explicit temperature dependence of $F$:
\begin{equation}
\frac{\partial G}{\partial T}
=\frac{\partial F}{\partial T}
+\left(\frac{\partial F}{\partial V}+P\right)\frac{\partial V}{\partial T}=-S .
\end{equation}
Subtracting these results for the two phases gives
\begin{equation}
d(\Delta G)=\Delta V\,dP-\Delta S\,dT .
\end{equation}
On the coexistence line $\Delta G=0$ at every point, so $d(\Delta G)=0$ for a step along it. Since $\Delta S\neq0$, we may divide:
\begin{equation}
s\equiv\frac{dT}{dP}=\frac{\Delta V}{\Delta S}.
\label{eq:slope}
\end{equation}
This is the Clapeyron equation. Inserting the data,
\begin{equation}
s=\frac{-1.3\times10^{-30}\ \text{m}^3}
{1.380649\times10^{-23}\ \text{J/K}}
=-9.416\times10^{-8}\ \text{K/Pa}
=-94.16\ \text{K/GPa}.
\end{equation}
Equivalently, $1\ \text{GPa}\,\text{\AA}^3=10^{-21}$ J, which is $72.43\ \text{K}$ after division by $k_B$, and $-1.3\times72.43=-94.16$. The extra digits serve only to trace the arithmetic. The value of about 94 K per gigapascal belongs to the data as stated. For real hafnia it is less certain: a change of $0.1\ \text{\AA}^3$ in $\Delta V$ moves the slope by 7 K/GPa, and lowering $\Delta S$ from $1.0$ to $0.9k_B$ makes it steeper by about 10 K/GPa. Calorimetric values reported for the bulk transition, a latent heat near 8 kJ/mol at about 2050 K, correspond to $\Delta S\approx0.5k_B$, half the exercise value. With that entropy the slope would be about $-190$ K/GPa for $\Delta V=-1.3\ \text{\AA}^3$ and about $-150$ K/GPa for $-1.0\ \text{\AA}^3$, and the first-order shifts $-w/\Delta S$ of Variation 2 would double. The figure of 94 K/GPa should not be quoted for the real material.

\subsection{(b) Sign and latent heat}

Start on the coexistence line and raise the pressure by a small $\delta P>0$ at fixed temperature. The Gibbs-energy difference becomes $\Delta V\,\delta P<0$, so the smaller, tetragonal phase is now stable. To restore equality, the temperature must change so that $-\Delta S\,\delta T$ is positive. With $\Delta S>0$ this requires cooling. Pressure has done part of the work that heating had to do before.

At coexistence $\Delta G=\Delta H-T\Delta S=0$, where $H=G+TS$ is the enthalpy. The heat absorbed on going from monoclinic to tetragonal is therefore
\begin{equation}
\Delta H=T\Delta S=(2000\ \text{K})k_B=0.172\ \text{eV}
\end{equation}
per formula unit. The slope did not require the value 2000 K, but the latent heat does. This value, 16.6 kJ/mol, follows from the assumed $\Delta S=k_B$; reported calorimetric values for hafnia are about half as large.

\subsection{(c) The meaning of one Boltzmann constant}

Suppose that the entropy difference is vibrational. Write the energy quantum of a mode as $k_B\theta$ and put $x=\theta/T$. The entropy of one mode is
\begin{equation}
\frac{S_1}{k_B}=\frac{x}{e^x-1}-\ln(1-e^{-x}).
\end{equation}
For small $x$, the first term is $1-x/2+O(x^2)$. In the second, $1-e^{-x}=x[1-x/2+O(x^2)]$, so its logarithm is $\ln x-x/2+O(x^2)$. The linear terms cancel:
\begin{equation}
\frac{S_1}{k_B}=1-\ln\frac{\theta}{T}+O(x^2).
\end{equation}
Sum over nine modes and subtract the two phases. The constants and $\ln T$ drop out, and the sum of logarithms defines a geometric mean $\theta$ for each phase:
\begin{equation}
\Delta S\simeq9k_B\ln\frac{\theta_m}{\theta_t},
\qquad
\frac{\theta_m}{\theta_t}\simeq e^{1/9}=1.1175 .
\end{equation}
A mean softening of about a tenth is enough. With $\theta_m=500$ K and the full quantum entropy at 2000 K, $\Delta S=k_B$ requires $\theta_t=447.2$ K. The ratio is then 1.1181 and the softening 10.6 percent, so the classical estimate is adequate here.

The full one-mode entropy also shows where a constant $\Delta S$ must fail. When $T\ll\theta$, the entropy of every oscillator tends to zero, and so does $\Delta S$. If $\Delta V$ stayed finite, the magnitude of the slope in Eq.~\eqref{eq:slope} would grow without bound. A coexistence line reaching absolute zero would then be vertical in a diagram of $T$ against $P$, however straight it was near 2000 K.

\subsection{A numerical model of the two phases}

The slope can be found without Eq.~\eqref{eq:slope} by giving each phase $i$ an explicit free energy:
\begin{equation}
\begin{aligned}
F_i={}&E_i+\frac{B_i}{2V_i}(V-V_i)^2+a_i(V-V_i)\\
&+9k_B\left[\frac{\theta}{2}+T\ln(1-e^{-\theta/T})\right],
\qquad
\theta=\theta_i\left(\frac{V}{V_i}\right)^{-\gamma_i}.
\end{aligned}
\end{equation}
Here $B_i$ is a static bulk modulus, and the Grüneisen parameter $\gamma_i$ measures how strongly compression stiffens the modes. The vibrational part has volume derivative $-\gamma_iU_i/V$, where $U_i$ is the vibrational energy. Setting $a_i=\gamma_iU_i/V_i$ at 2000 K therefore makes $V_i$ the equilibrium volume there at zero pressure.

The monoclinic and tetragonal parameters are, respectively, $V_i=35.5$ and $34.2\ \text{\AA}^3$, $B_i=190$ and 210 GPa, and $\gamma_i=1.0$ and 1.5. The mode temperatures are those of part (c), and $E_t-E_m$ places the zero-pressure transition at 2000 K. These are round model values, not a first-principles calculation. Because the static energy is quadratic in volume, the model's isothermal moduli rise on heating, whereas those of real crystals usually fall. This defect does not affect the curvature found in Variation 1 at zero pressure and 2000 K, which involves only second derivatives of $F_i$ there; it enters at higher order. That curvature does depend on the chosen $B_i$ and $\gamma_i$: changing $\gamma_t$ from 1.5 to 1.0 turns it from $-2.6$ to $+2.5$ K/GPa$^2$. It therefore belongs to the model and is not a prediction for hafnia.

Minimizing $F_i+PV$ numerically and locating the equality of the two Gibbs energies at $P=\pm0.05$ GPa gives a slope of $-94.16$ K/GPa, in agreement with Eq.~\eqref{eq:slope}. The order of stability also agrees with part (b): at 1950 K the model is monoclinic at zero pressure and tetragonal at 1 GPa. The numerical output lists the main values used here and below.

\subsection{(d) From the bulk line to a film}

Continuing the straight line from 2000 K down to 800 K would require
\begin{equation}
P=\frac{800-2000}{-94.16}\ \text{GPa}=12.7\ \text{GPa}.
\end{equation}
This is not a valid prediction. In bulk hafnia a nonpolar orthorhombic phase intervenes at roughly 4 GPa. That figure sets a scale; the temperature dependence of its boundary is not modelled here. Once a third phase has the lowest Gibbs energy, equality between the other two no longer marks an equilibrium transition.

For bulk hafnia, a transition near 2000 K, volumes near $35\ \text{\AA}^3$ and moduli near 200 GPa are rough typical values. A ferroelectric memory capacitor based on hafnia differs in several ways. Its film may be about 10 nm thick and annealed at very roughly 800 K, and it owes its switching to a polar orthorhombic phase absent from this two-phase problem. The assumption of large crystals can also fail, as Variation 2 estimates: with a trial surface-energy contrast, a 10 nm grain shifts the transition by about $-740$ K to first order, several times the effect of 1 GPa. Dopants and oxygen vacancies also make the composition differ from that of pure HfO$_2$, which changes $\Delta G$; their effect is not estimated here. The answer to (d) is therefore no: the slope describes a bulk equilibrium, not phase selection in the film.

Hysteresis is a separate matter. If the observed transformation is delayed by a trial 20 K on either side of equilibrium, the delay corresponds to $20/94.16=0.21$ GPa. A delay independent of pressure displaces the heating and cooling lines but leaves their slopes unchanged. A delay that varies with pressure would change the measured slopes.

\section{Variation 1: how straight is the line?}

\textbf{Question.} Find the curvature of the coexistence line, and estimate the error of the straight line at 1, 2 and 4 GPa.

\textbf{Solution.} Differentiate $s=\Delta V/\Delta S$ along the line, where $T$ changes with $P$:
\begin{equation}
\frac{ds}{dP}=\frac{1}{\Delta S}
\left[\frac{d\Delta V}{dP}-s\frac{d\Delta S}{dP}\right].
\label{eq:ds}
\end{equation}
The total derivatives are
\begin{align}
\frac{d\Delta V}{dP}&=
\frac{\partial\Delta V}{\partial P}
+s\frac{\partial\Delta V}{\partial T},\\
\frac{d\Delta S}{dP}&=
\frac{\partial\Delta S}{\partial P}
+s\frac{\partial\Delta S}{\partial T}
=-\frac{\partial\Delta V}{\partial T}
+s\frac{\Delta C_P}{T}.
\end{align}
The last step uses the equality of the mixed second derivatives of $\Delta G$ and the definition $C_P=T(\partial S/\partial T)_P$. Substitution into Eq.~\eqref{eq:ds} gives
\begin{equation}
\frac{d^2T}{dP^2}=\frac{1}{\Delta S}
\left[\frac{\partial\Delta V}{\partial P}
+2s\frac{\partial\Delta V}{\partial T}
-\frac{s^2\Delta C_P}{T}\right].
\label{eq:curvature}
\end{equation}
The factor 2 has two sources: temperature changes $\Delta V$ directly, and pressure changes $\Delta S$ through the same mixed derivative.

At zero pressure and 2000 K, the model has $\partial\Delta V/\partial P=0.0254\ \text{\AA}^3$/GPa, $\partial\Delta V/\partial T=2.124\times10^{-4}\ \text{\AA}^3$/K and $\Delta C_P=0.353k_B$. The three terms, in K/GPa$^2$, are
\begin{align}
\text{compressibility:}\quad &72.43(0.0254)=1.84,\\
\text{expansion:}\quad &72.43\,[2(-94.16)(2.124\times10^{-4})]=-2.90,\\
\text{heat capacity:}\quad &-(94.16)^2(0.353)/2000=-1.57.
\end{align}
Their sum before rounding is $-2.62$ K/GPa$^2$. A second difference of the numerical transition temperatures at $-0.5$, 0 and 0.5 GPa gives the same value.

The monoclinic phase loses more volume under pressure, which reduces $|\Delta V|$ and flattens the line. The tetragonal phase expands more on heating and has the larger heat capacity; both differences steepen the line towards high pressure. In this model they outweigh the compressibility term.

\begin{center}
\begin{tabular}{ccc}
$P$ (GPa) & Straight line (K) & Full model (K)\\
1 & 1905.8 & 1904.5\\
2 & 1811.7 & 1806.0\\
4 & 1623.4 & 1598.4
\end{tabular}
\end{center}

The quadratic correction is $\frac12(-2.62)P^2$, with $P$ in GPa and the result in kelvin. It gives $-1.3$, $-5.2$ and $-21$ K, whereas the differences before rounding the temperatures are $-1.4$, $-5.7$ and $-25$ K. Higher orders account for the remainder. Relative to the pressure-induced shift in the full model, the straight line errs by about 1.4 percent at 1 GPa and 6 percent at 4 GPa. The last row compares only the two model phases; it does not claim that they are the stable phases of real hafnia there.

\section{Variation 2: surface energy and shear stress}

\textbf{Question.} At fixed pressure, an additional energy $w$ per formula unit is present in the monoclinic phase. Find the shift of the transition. Apply the result to a spherical grain 10 nm in diameter, and then to a shear stress of 0.1 GPa.

\textbf{Solution.} The new condition is $G_t=G_m+w$, or $\Delta G=w$. Near the original transition $\Delta G\simeq-\Delta S\,\delta T$, so
\begin{equation}
\delta T\simeq-\frac{w}{\Delta S}.
\label{eq:shift}
\end{equation}
An energy penalty on the monoclinic phase favours the tetragonal phase and lowers the transition. In the full model, $w/k_B=5$ K gives $\delta T=-5.002$ K.

\textit{Surface energy.} A sphere of diameter $d$ has area $\pi d^2$ and volume $\pi d^3/6$, hence an area per volume of $6/d$. Let the monoclinic surface energy exceed the tetragonal one by $\Delta\sigma=0.5\ \text{J/m}^2$, a trial value. Neglecting the small difference in grain size between the phases,
\begin{equation}
w=\frac{6\Delta\sigma V_t}{d}
=\frac{6(0.5)(34.2\times10^{-30})}{10^{-8}}\ \text{J}
=1.03\times10^{-20}\ \text{J}.
\end{equation}
Thus $w/k_B=743$ K, and Eq.~\eqref{eq:shift} gives $\delta T=-743$ K. This is no longer a small shift. The full model, with $w$ held fixed, gives $-802$ K. The difference has the expected sign: since $\Delta C_P>0$ at the transition, $\Delta S$ falls on cooling, and a larger temperature change is needed to balance the same energy.

The neglected size difference can matter as much. The monoclinic grain has 2.5 percent more area, and this multiplies the full monoclinic surface energy, not the contrast: for a trial $2\ \text{J/m}^2$ it raises $w/k_B$ from 743 to 818 K.

The first-order shift varies as $1/d$ and vanishes for large crystals. It is also proportional to $\Delta\sigma$, so an electrode or a grain boundary that changes the contrast changes this first-order estimate in proportion; a reversed contrast would raise the transition temperature.

\textit{Shear stress.} Take a rough monoclinic cell angle of $99^\circ$. Relative to a right-angled cell, the shear strain is $\tan9^\circ=0.158$. A stress $\tau=0.1$ GPa acting along this shear does work when a single monoclinic variant forms. This lowers the combined energy of crystal and load, which is the quantity minimized at fixed stress, so $w$ is negative:
\begin{equation}
\frac{w}{k_B}=-72.43(0.1)(0.158)(34.2)\ \text{K}\simeq-39\ \text{K}.
\end{equation}
The transition therefore rises by about 39 K. Hydrostatic pressure of the same magnitude lowers it by 9.4 K. The shear effect is larger because $0.158V_t=5.4\ \text{\AA}^3$ exceeds $|\Delta V|=1.3\ \text{\AA}^3$.

Reversing the stress penalizes this variant but favours the one with the opposite shear. In a grain containing equal amounts of both, the linear work cancels. The effect of film stress thus depends on crystal orientation and on which variants can form, and cannot be obtained by inserting the stress as $P$ in the hydrostatic slope.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Volume difference, tetragonal - monoclinic: -1.3 A^3
Entropy difference: 1.0 k_B = 1.380649e-23 J/K
1 GPa A^3 divided by k_B: 72.430 K
Clapeyron slope: -94.16 K/GPa
Slope of numerical coexistence line: -94.16 K/GPa
Zero-pressure transition (rough input): 2000 K
Latent heat per formula unit: 0.172 eV
Volumes, monoclinic and tetragonal: 35.5, 34.2 A^3
Static bulk moduli, m and t: 190, 210 GPa
Grueneisen parameters, m and t: 1.0, 1.5
Mode temperatures, m and t: 500.0, 447.2 K
Mode ratio m/t, model: 1.1181
Mode ratio m/t, classical estimate: 1.1175
Mode softening in model: 10.6 percent
Transition at 1 GPa: straight line 1905.8 K, full model 1904.5 K
Transition at 2 GPa: straight line 1811.7 K, full model 1806.0 K
Transition at 4 GPa: straight line 1623.4 K, full model 1598.4 K
d(dV)/dP: 0.0254 A^3/GPa
d(dV)/dT: 2.124e-04 A^3/K
Heat-capacity difference: 0.353 k_B
Curvature, compressibility term: 1.84 K/GPa^2
Curvature, expansion term: -2.90 K/GPa^2
Curvature, heat-capacity term: -1.57 K/GPa^2
Curvature, formula: -2.62 K/GPa^2
Curvature, numerical line: -2.62 K/GPa^2
Test energy added to monoclinic, over k_B: 5.0 K
Resulting numerical shift: -5.002 K
Orthorhombic phase intervenes near (rough input): 4 GPa
Film annealing temperature (rough input): 800 K
Straight-line pressure for that temperature: 12.7 GPa
Hysteresis half-width (trial input): 20 K
Equivalent pressure: 0.21 GPa
Monoclinic angle (rough input): 99 degrees
Transformation shear strain: 0.158
Resolved shear stress favouring monoclinic: 0.1 GPa
Upward shift from that shear stress: 39.2 K
Surface-energy contrast (trial input): 0.5 J/m^2
Grain diameter: 10 nm
Surface shift, first order: -743 K
Surface shift, full model: -802 K
\end{verbatim}
